## Problem

Two fixed nuclei of charges $Z_A,Z_B>0$ stand a distance $R$ apart in the field of $n$ electrons. Show that, for a united atom in an S state,

$$E_{el}(R)=E_{UA}+\frac{2\pi}{3}\,\frac{Z_AZ_B}{Z_A+Z_B}\,\rho_{UA}(0)\,R^2+O(R^3),\qquad R\to 0,$$

give the coefficient for one electron, and evaluate the quadratic term for two electrons with $Z_A=1$, $Z_B=3$.

## Premises and conventions

Atomic units are used, and $Z=Z_A+Z_B$. The electronic energy $E_{el}$ leaves out the nuclear repulsion $Z_AZ_B/R$. The density $\rho_{UA}$ integrates to $n$.

1. The Hamiltonian is non-relativistic, with point nuclei. $E_{el}(R)$ is the lowest energy in a sector of fixed total spin and spin projection.
2. In that sector the united atom (charge $Z$, Hamiltonian $H_0$) has a non-degenerate lowest eigenvalue $E_{UA}$ with normalised eigenfunction $\psi_0$ and $L=0$. A gap $g>0$ separates it from the rest of the spectrum.
3. $|\psi_0|\le C e^{-\alpha(r_1+\dots+r_n)}$ with some $C,\alpha>0$, and $\rho_{UA}(r)=\rho_{UA}(0)+O(r)$ near the nucleus, as Kato's cusp condition gives.

## Step 1: Choice of origin

A common shift of all electron coordinates is a unitary transformation, so the origin does not affect $E_{el}$. Put it at the centre of nuclear charge. With $\mathbf e$ the unit vector from A to B, the nuclei are at

$$\mathbf a=-\frac{Z_B}{Z}R\,\mathbf e,\qquad \mathbf b=\frac{Z_A}{Z}R\,\mathbf e,\qquad Z_A\mathbf a+Z_B\mathbf b=0 .$$

Then $H(R)=H_0+W$ with

$$W=\sum_{i=1}^n w(\mathbf r_i),\qquad w(\mathbf r)=\frac{Z}{r}-\frac{Z_A}{|\mathbf r-\mathbf a|}-\frac{Z_B}{|\mathbf r-\mathbf b|}.$$

## Step 2: First-order energy

Since $L=0$, $\rho_{UA}$ is spherical. By Newton's shell theorem the average of $1/|\mathbf r-\mathbf d|$ over the directions of $\mathbf r$ is $1/\max(r,d)$. Splitting $Z/r$ into $Z_A/r+Z_B/r$ gives

$$\langle W\rangle_0=\int\rho_{UA}\,w\,d^3r=Z_A\,G(|\mathbf a|)+Z_B\,G(|\mathbf b|),\qquad G(d)=4\pi\int_0^d\rho_{UA}(s)\left(s-\frac{s^2}{d}\right)ds .$$

Shells with $s>d$ cancel. Inserting $\rho_{UA}(s)=\rho_{UA}(0)+O(s)$,

$$G(d)=4\pi\rho_{UA}(0)\left(\frac{d^2}{2}-\frac{d^2}{3}\right)+O(d^3)=\frac{2\pi}{3}\rho_{UA}(0)\,d^2+O(d^3).$$

The two distances combine as

$$Z_A|\mathbf a|^2+Z_B|\mathbf b|^2=\frac{Z_AZ_B^2+Z_BZ_A^2}{Z^2}R^2=\frac{Z_AZ_B}{Z}R^2 ,$$

and therefore

$$\langle W\rangle_0=\frac{2\pi}{3}\frac{Z_AZ_B}{Z}\rho_{UA}(0)R^2+O(R^3).\tag{1}$$

It remains to show that $E_{el}-E_{UA}$ differs from $\langle W\rangle_0$ by $O(R^3)$.

## Step 3: Upper bound

With $\psi_0$ as trial function for $H(R)$, the variational principle gives

$$E_{el}(R)\le E_{UA}+\langle W\rangle_0 .\tag{2}$$

## Step 4: Size of the perturbation

Put $\mathbf r=R\mathbf s$, so that $w(\mathbf r)=v(\mathbf s)/R$ with $v$ independent of $R$. For $s\ge2$ expand in multipoles. The monopole cancels because the charges add to $Z$, and the dipole cancels because $Z_A\mathbf a+Z_B\mathbf b=0$. As $|\mathbf a|,|\mathbf b|<R$, the rest obeys

$$|v|\le Z\sum_{l\ge2}s^{-l-1}\le\frac{2Z}{s^3}.$$

For $s<2$ the singularities of $v$ are of the type $1/|\mathbf s-\mathbf s_0|$. Hence $|v|^p$ is integrable for $1<p<3$, and

$$\|w\|_p=\left(\int|w|^p\,d^3r\right)^{1/p}=R^{3/p-1}\|v\|_p .$$

In particular $\|w\|_{6/5}\propto R^{3/2}$ and $\|w\|_{3/2}\propto R$.

## Step 5: Lower bound

Take any normalised $\psi$ of the sector with finite kinetic energy, and write $\psi=c\,\psi_0+\chi$ with $\chi\perp\psi_0$. Let $\tau^2=\sum_i\|\nabla_i\chi\|^2$, so that the kinetic energy of $\chi$ is $\tau^2/2$. The Sobolev inequality $\|f\|_6\le\sigma\|\nabla f\|_2$ in three dimensions is applied to one electron at a time, the other coordinates being held fixed.

**Coupling term.** Hölder's inequality with exponents $6$ and $6/5$, followed by the Cauchy–Schwarz inequality in the other coordinates, gives

$$|\langle\chi|W|\psi_0\rangle|\le\sigma M\sqrt n\,\|w\|_{6/5}\,\tau=D R^{3/2}\tau .$$

Here $M^2$ is the largest, over $i$, of the integrals of $\sup_{\mathbf r_i}|\psi_0|^2$ over the remaining coordinates (with spin sums). It is finite by premise 3.

**Diagonal term.** Hölder's inequality with exponents $3/2$ and $3$ gives

$$|\langle\chi|W|\chi\rangle|\le\sigma^2\|w\|_{3/2}\,\tau^2=BR\,\tau^2 .$$

**Unperturbed term.** The gap gives $\langle\chi|H_0-E_{UA}|\chi\rangle\ge g\|\chi\|^2$. The electron repulsion is non-negative, and the hydrogenic ground-state energy gives $-\tfrac14\nabla^2-Z/r\ge-Z^2$. Hence also

$$\langle\chi|H_0-E_{UA}|\chi\rangle\ge\frac{\tau^2}{4}-(nZ^2+E_{UA})\|\chi\|^2 .$$

Add $(1-\theta)$ times the first bound to $\theta$ times the second. For a small enough fixed $\theta>0$ the coefficient of $\|\chi\|^2$ is at least $g/2$. With $\kappa=\theta/8$,

$$\langle\chi|H_0-E_{UA}|\chi\rangle\ge\frac g2\|\chi\|^2+2\kappa\tau^2 .$$

**Combination.** Choose $R$ so small that $BR\le\kappa$ and $\langle W\rangle_0\le g/2$, which equation (1) permits. There are no cross terms of $H_0-E_{UA}$, because it annihilates $\psi_0$. Using $|c|^2=1-\|\chi\|^2$ and $|c|\le1$,

$$\begin{aligned}\langle\psi|H-E_{UA}|\psi\rangle&\ge(1-\|\chi\|^2)\langle W\rangle_0-2DR^{3/2}\tau+\kappa\tau^2+\frac g2\|\chi\|^2\\&\ge\langle W\rangle_0+\kappa\left(\tau-\frac{DR^{3/2}}{\kappa}\right)^2-\frac{D^2R^3}{\kappa}\ \ge\ \langle W\rangle_0-\frac{D^2}{\kappa}R^3 .\end{aligned}$$

This holds for every such $\psi$, hence for the infimum:

$$E_{el}(R)\ge E_{UA}+\langle W\rangle_0-\frac{D^2}{\kappa}R^3 .\tag{3}$$

## Step 6: Result

Bounds (2) and (3) enclose $E_{el}$ within $O(R^3)$. With (1),

$$\boxed{E_{el}(R)=E_{UA}+\frac{2\pi}{3}\frac{Z_AZ_B}{Z_A+Z_B}\rho_{UA}(0)R^2+O(R^3)}$$

There is no linear term. The potential energy surface is $U(R)=Z_AZ_B/R+E_{el}(R)$.

**One electron.** Here $\rho_{UA}(0)=Z^3/\pi$, so the coefficient of $R^2$ is $\tfrac23Z_AZ_B(Z_A+Z_B)^2$.

**Check for one electron.** Take the trial function $\phi=e^{-Z_Ar_A-Z_Br_B}$, where $r_A,r_B$ are the distances to the nuclei and $\omega$ is the angle between the directions from the two nuclei to the electron. Differentiation gives

$$\frac{H\phi}{\phi}=-\frac{Z^2}{2}+Z_AZ_B(1-\cos\omega).$$

Let $\xi=(r_A+r_B)/R$ and $\eta=(r_A-r_B)/R$. Then $1-\cos\omega=2(1-\eta^2)/(\xi^2-\eta^2)$, and the volume element is proportional to $(\xi^2-\eta^2)\,d\xi\,d\eta$. To leading order in $R$ the mean is

$$\langle1-\cos\omega\rangle\simeq\frac{\tfrac83\,(ZR)^{-1}}{4\,(ZR)^{-3}}=\frac23Z^2R^2 .$$

This variational energy has the same quadratic coefficient as the result.

## Step 7: Two electrons, $Z_A=1$, $Z_B=3$, united atom Be$^{2+}$

The density $\rho_{UA}(0)$ is estimated with an assumed form of the singlet wavefunction,

$$\Psi=e^{-k(r_1+r_2)}(1+\gamma k\,r_{12}),$$

whose parameters $k$ and $\gamma$ follow from the variational principle. The numbers below belong to this model function.

**Integrals.** Measure lengths in units of $1/k$ and set $s=r_1+r_2$, $t=r_2-r_1$, $u=r_{12}$. The integrands are even in $t$, so the volume element is $2\pi^2u(s^2-t^2)\,ds\,dt\,du$ with $0\le t\le u\le s$. For a function of $s$ and $u$ alone, the kinetic energy density is

$$\frac12\sum_{i=1}^{2}|\nabla_i\Psi|^2=\Psi_s^2+\Psi_u^2+2\Psi_s\Psi_u\frac{s(u^2-t^2)}{u(s^2-t^2)},$$

and $1/r_1+1/r_2=4s/(s^2-t^2)$. Without the common factor $2\pi^2$, integration gives

| Quantity | Integral |
|---|---|
| Norm | $N=\frac12+\frac{35}{16}\gamma+3\gamma^2$ |
| Kinetic energy | $K=\frac12+\frac{25}{16}\gamma+2\gamma^2$ |
| $1/r_1+1/r_2$ | $P=1+\frac{15}{4}\gamma+\frac92\gamma^2$ |
| $1/r_{12}$ | $Q=\frac5{16}+\gamma+\frac{35}{32}\gamma^2$ |

**Minimisation.** Kinetic energy scales as $k^2$ and potential energy as $k$, so

$$E=\frac{k^2K-k(ZP-Q)}{N},\qquad k=\frac{ZP-Q}{2K},\qquad E_{\min}(\gamma)=-\frac{(ZP-Q)^2}{4KN}.$$

Minimising over $\gamma$ with $Z=4$ gives $\gamma=$ 0.0832, $k=$ 3.859 and $E=$ −13.644 hartree.

**Premise 2.** This upper bound lies below $-Z^2/2$, where the continuum of the two-electron ion starts by the Hunziker–van Winter–Zhislin theorem. The lowest singlet level is therefore discrete. Its spatial function is the positive, non-degenerate ground state of $H_0$ without symmetry restriction, so it is rotationally invariant and $L=0$.

**Density at the nucleus.** For $r_1=0$ one has $s=u=r_2$. With the factor 2 for two electrons,

$$\rho_{UA}(0)=\frac{2\cdot4\pi k^3}{2\pi^2N}\int_0^\infty r^2e^{-2r}(1+\gamma r)^2dr=\frac{k^3(1+3\gamma+3\gamma^2)}{\pi N}.$$

The value is 33.1 electrons per cubic bohr.

**Quadratic term.** With $Z_AZ_B/Z=3/4$ the coefficient of $R^2$ is

$$\frac{2\pi}{3}\cdot\frac34\,\rho_{UA}(0)=\frac{\pi}{2}\rho_{UA}(0),$$

which is 51.9 hartree per square bohr. At $R=$ 0.01 bohr the quadratic term raises the electronic energy by 0.00519 hartree, or 0.141 eV.